# Click Fraction of a Gated Single-Photon Detector with Skipped Gates

## Question

An avalanche diode for single photons is biased above breakdown only during short gates, numbered \(n=1,2,3,\dots\), at a rate of 1 MHz. One light pulse arrives in each gate. An armed gate clicks with probability \(p\), independently of the past, where \(0<p<1\). After a click the next \(k\) gates are skipped: they cannot click, and light falling in them does not lengthen the pause. The clicking gate is not counted among the \(k\). Take \(p=0.1\) and \(k=10\) for all numbers. The detector is armed at gate 1.

**(a)** Describe the detector as a Markov chain. Find its stationary distribution and the fraction \(c\) of all gates that click in that state, first in general and then as a percentage.

**(b)** Let \(c_n\) be the probability of a click at gate \(n\), and \(C_N=\sum_{n=1}^{N}c_n\) the expected number of clicks in the first \(N\) gates. Show that \(Nc\le C_N\le (N+k)c\). What does this say about the result of (a)?

**(c)** Does \(c_n\) itself tend to \(c\)? What changes if \(p=1\)?

**(d)** Find the mean and variance of the spacing between clicks. Show that the click fraction of a single long record also tends to \(c\), and find the standard deviation of the count in one second.

**(e)** The pulses are Poissonian with mean photon number \(\mu\), the detection efficiency is \(\eta=0.2\), and the dark-click probability is \(d=10^{-5}\) per gate. Find \(\mu\) and the click rate. How is \(p\) recovered from a recorded click fraction?

**(f)** Trapped charge from a click can set off a further click, independently of light and dark events, with probability \(a_j=a_1r^{\,j-1}\) in the \(j\)-th armed gate after the pause, with \(a_1=0.002\), \(r=e^{-T/\tau}\), gate period \(T=1\) µs and release time \(\tau=5\) µs. By how much does this change the click fraction? Compare it with the effect of a 5 percent change in the light.

## Model answers

### (a) Stationary state

Let state 0 mean "armed", and let state \(s=1,\dots,k\) mean "\(s\) gates still to be skipped, this one included". From one gate to the next,

\[
0\to0 \text{ with probability } 1-p,\qquad 0\to k \text{ with probability } p,\qquad s\to s-1 \text{ with certainty.}
\]

The present state fixes the odds of the next one, so this is a Markov chain.

Let \(\pi_s\) be the stationary probabilities. State \(k\) is entered only from state 0, by a click, so \(\pi_k=p\pi_0\). Each state \(s\) with \(1\le s<k\) is entered only from \(s+1\), so \(\pi_s=\pi_{s+1}\). Hence all \(k\) skip states have the weight \(p\pi_0\). The remaining equation, \(\pi_0=(1-p)\pi_0+\pi_1\), is then satisfied. Normalization gives

\[
\pi_0+kp\,\pi_0=1,\qquad \pi_0=\frac{1}{1+kp}.
\]

A gate clicks if it is armed and then fires:

\[
c=p\,\pi_0=\frac{p}{1+kp}=\frac{0.1}{1+10\times0.1}=0.05 .
\]

Thus 5 percent of all gates click. Half of all gates are armed, and one in ten of these fires.

For \(kp\ll1\) the pause hardly matters and \(c\approx p(1-kp)\). As \(p\to1\), \(c\to1/(k+1)\): one click per pause.

### (b) From stationary weight to long-run fraction

The detector starts armed, not in the stationary state, so it must be shown that \(c\) is the long-run fraction.

Gate \(n\) is skipped if and only if one of the previous \(k\) gates clicked. Two clicks are at least \(k+1\) gates apart, so these \(k\) possibilities exclude each other and their probabilities add. The probability that gate \(n\) is armed is \(c_n/p\). With \(c_n=0\) for \(n<1\),

\[
\frac{c_n}{p}+\sum_{j=1}^{k}c_{n-j}=1 .
\]

Sum over \(n=1,\dots,N\):

\[
\frac{C_N}{p}+\sum_{j=1}^{k}C_{N-j}=N .
\]

Write \(C_{N-j}=C_N-R_j\), where \(R_j\) is the expected number of clicks in the last \(j\) gates of the record. Since \(j\le k\), these gates hold at most one click, so \(0\le R_j\le1\). Therefore

\[
C_N\left(\frac1p+k\right)=N+\sum_{j=1}^{k}R_j .
\]

The bracket is \((1+kp)/p=1/c\), and the last sum lies between 0 and \(k\). Multiplication by \(c\) gives

\[
Nc\le C_N\le (N+k)c .
\]

Dividing by \(N\) shows that the expected fraction \(C_N/N\) tends to \(c\), with an excess of at most \(kc/N\). For the first 100 gates it is 0.0514, below the bound 0.0550; for the first 1000 it is 0.0501. The excess comes from the armed start. The figure of 5 percent is a long-run value, not a statement about every short record.

### (c) Single gates

Let \(d_n=c_n-c\). Since \(c/p+kc=1\), subtraction from the balance in (b) gives

\[
\frac{d_n}{p}+\sum_{j=1}^{k}d_{n-j}=0 .
\]

A trial solution \(d_n=z^n\) requires \(z^k/p+z^{k-1}+\dots+z+1=0\). Multiply by \(p(z-1)\) and use \((z-1)(z^{k-1}+\dots+1)=z^k-1\):

\[
z^k(z-1)+p(z^k-1)=0,\qquad\text{or}\qquad z^{k+1}=(1-p)z^k+p .
\]

The factor \(z-1\) has added the root \(z=1\). It does not solve the original equation, whose left side there is \(1/p+k>0\).

Suppose another root has \(|z|\ge1\). The triangle inequality gives

\[
|z|^{k+1}\le(1-p)|z|^k+p\le|z|^k ,
\]

so \(|z|=1\), and both inequalities are equalities. The first then requires \((1-p)z^k\) and \(p\) to point the same way in the complex plane, so \(z^k=1\). The root equation becomes \(z^{k+1}=1\), hence \(z=1\), which is excluded. All remaining roots lie inside the unit circle. Every solution is a sum of powers \(z^n\), times polynomials in \(n\) if roots coincide, and decays. So \(c_n\to c\).

For the given numbers the largest of these roots has modulus 0.873. Through gate 11 no detector that has clicked is armed again, so \(c_n=p(1-p)^{n-1}\). This falls from 0.100 at gate 1 to 0.035 at gate 11. At gate 12 those that clicked at gate 1 return, and \(c_{12}=0.9\times0.0349+0.1\times0.1=0.041\). The probability then overshoots, peaking at 0.054 at gate 17, is back to 0.052 at gate 20, and stays within 1 percent of its limit from gate 34 on.

If \(p=1\), the root equation is \(z^{k+1}=1\) and nothing decays: gates \(1,\,k+2,\,2k+3,\dots\) click with certainty. The argument in (b) still holds, so the time average is still \(c=1/(k+1)\).

### (d) Spacing and scatter

The spacing is \(k+J\), where \(J\) is the number of armed gates up to and including the next click. Condition on the first of them: it clicks, or one gate is spent and the wait starts afresh. Thus

\[
E[J]=1+(1-p)E[J]\quad\Rightarrow\quad E[J]=\frac1p ,
\]

\[
E[J^2]=p+(1-p)E[(1+J)^2]=1+(1-p)\left(\frac2p+E[J^2]\right)
\quad\Rightarrow\quad E[J^2]=\frac{2-p}{p^2}.
\]

The mean \(m\) and variance \(v\) of the spacing are

\[
m=k+\frac1p=20,\qquad v=\frac{2-p}{p^2}-\frac1{p^2}=\frac{1-p}{p^2}=90 ,
\]

in gates and gates squared. Note that \(1/m=c\).

Let \(S_M\) be the gate of the \(M\)-th click. The first click has no pause before it, so \(E[S_M]=Mm-k\). The waits are independent, so the variance is \(Mv\). Let \(K_N\) be the number of clicks in \(N\) gates. Then \(K_N\ge M\) means the same as \(S_M\le N\). Choose \(M\) as the smallest integer not below \((c+\delta)N\), with \(\delta>0\). Then \(E[S_M]-N\ge \delta N/c-k\), and for large \(N\) Chebyshev's inequality gives

\[
P(K_N\ge M)=P(S_M\le N)\le\frac{Mv}{(\delta N/c-k)^2}\to0 ,
\]

because \(M\) grows as \(N\) and the denominator as \(N^2\). The same argument with \(c-\delta\) excludes a fraction below \(c\). Hence \(K_N/N\to c\) in probability.

For the scatter, use the central limit theorem: for large \(M\), \(S_M\) is nearly normal with mean \(Mm\) and variance \(Mv\). Put \(M=N/m+x\sigma\) with \(\sigma^2=vN/m^3\). To leading order,

\[
\frac{N-Mm}{\sqrt{Mv}}\approx\frac{-x\sigma m}{\sqrt{vN/m}}=-x .
\]

So \(P(K_N\ge N/m+x\sigma)\) tends to the probability that a standard normal variable is below \(-x\), which equals that of being above \(x\). The count is therefore nearly normal with variance \(\sigma^2\), or \(90/20^3=0.01125\) per gate. The complete count distribution, evolved from 1000 to 2000 gates, gives the same growth per gate.

In one second \(N=10^6\), and the count is \(50\,000\) with standard deviation \(\sqrt{11\,250}\approx106\). Independent clicks at the same 5 percent would give \(\sqrt{0.05\times0.95\times10^6}\approx218\). The fixed pause makes the click train more regular.

A simulation of the detector rule over two million gates gave a fraction of 0.05004, with a standard error of 0.00008.

### (e) Light level and inversion

A pulse of \(i\) photons escapes detection with probability \((1-\eta)^i\). Averaged over the Poisson distribution,

\[
\sum_{i=0}^{\infty}e^{-\mu}\frac{\mu^i}{i!}(1-\eta)^i=e^{-\mu}e^{\mu(1-\eta)}=e^{-\eta\mu}.
\]

No click also requires no dark event, so \(1-p=(1-d)e^{-\eta\mu}\) and

\[
\mu=\frac1\eta\ln\frac{1-d}{1-p}=\frac{0.10535}{0.2}=0.527 .
\]

The click rate is \(0.05\times1000=50\) kHz. At the same \(p\) it would be 100 kHz without the pause, and with the pause no light level can raise it above \(1000/11=90.9\) kHz.

To recover \(p\), assume no afterpulses (those of part (f) would make the recovered \(p\) about 0.7 percent too high) and solve \(c(1+kp)=p\):

\[
p=\frac{c}{1-kc}=\frac{0.05}{1-0.5}=0.1 .
\]

Differentiation gives \(dp/dc=1/(1-kc)^2\), so \(\delta p/p=(\delta c/c)/(1-kc)\). Here a small relative error in \(c\) is doubled in \(p\), and near the ceiling \(kc\) approaches \(k/(k+1)\) and the amplification approaches \(k+1\).

### (f) Afterpulses and drift

Count first the afterpulses of the latest click alone. The mean of \(J\) is the sum over \(j\ge1\) of the probability that the first \(j-1\) armed gates are silent. The \(i\)-th armed gate is silent if neither light or dark events nor the trapped charge fire it, which has probability \((1-p)(1-a_i)\). With \(q=1-p\), to first order in \(a_1\),

\[
E[J]=\sum_{j\ge1}q^{\,j-1}\prod_{i<j}(1-a_i)\approx\frac1p-\sum_{i\ge1}a_i\sum_{j>i}q^{\,j-1} .
\]

The inner sum is \(q^i/p\), so the mean spacing shrinks by

\[
\frac{a_1q}{p}\sum_{i\ge1}(qr)^{i-1}=\frac{a_1q}{p(1-qr)}=\frac{0.002\times0.9}{0.1\,(1-0.9\times0.8187)}=0.068\ \text{gates}.
\]

Relative to 20 gates this raises the click fraction by 0.34 percent, to 0.0502. The sum without the expansion gives the same figure.

Earlier clicks add to this. Their trapped charge goes on decaying by the factor \(r\) per gate during later pauses. They lie at least \(k+1\) gates further back each, so the total is at most \(a_j(1+r^{11}+r^{22}+\dots)=a_j/(1-r^{11})\). A larger click probability in every armed gate can only shorten the waits, so this gives an upper bound on the rise: 0.39 percent.

For the light, \(\delta p=(1-p)\eta\,\delta\mu\). A 5 percent change in \(\mu\) gives \(\delta p=0.9\times0.10535\times0.05=0.0047\), or 4.7 percent of \(p\). Since \(dc/dp=1/(1+kp)^2\), the relative change in \(c\) is that in \(p\) divided by \(1+kp=2\), about 2.4 percent. Without linearization it is \(+2.3\) percent for more light and \(-2.4\) percent for less. For these numbers a steady 5 percent error in the light outweighs the afterpulses.

**Real devices.** The values are rough typical ones for a gated InGaAs/InP avalanche diode for telecom light, where trapped charge is the reason for the pause. One assumption that such a diode breaks is independence of past clicks; with the trap values above this moves the 5 percent by less than 0.4 percent of itself. That figure, and the ranking below a 5 percent light error, hold only for this short release time and small \(a_1\). With all earlier clicks counted, the same \(a_1\) with \(\tau=50\) µs raises the click fraction by about 2.4 percent, and \(a_1=0.02\) with \(\tau=5\) µs by about 3.6 percent. Real traps can have several release times or a slow tail, so the afterpulse share must be measured for the device at hand. Light arriving just before a gate can also leave charge behind, which is not sized here. A tenfold rise in dark clicks, with all else fixed, adds 0.04 percent. The counting of the pause matters more: if a 10 µs timer lets the tenth gate through, then \(k=9\) and \(c=0.1/1.9=0.053\). The numerical output below lists the values used.

## Computed values

```
click probability per armed gate p: 0.100
gates skipped after a click k: 10
armed fraction of gates, from matrix: 0.500000
weight of each skip state, from matrix: 0.050000
click fraction, from matrix: 0.050000
click fraction, formula: 0.050000
click probability at gate 1: 0.100000
click probability at gate 2: 0.090000
click probability at gate 11: 0.034868
click probability at gate 12: 0.041381
click probability at gate 20: 0.052251
click probability at gate 50: 0.049998
click probability at gate 100: 0.050000
mean fraction, first 100 gates: 0.051375 (upper bound 0.055000)
mean fraction, first 1000 gates: 0.050137 (upper bound 0.050500)
largest root modulus below 1: 0.8728
decay factor per gate seen in evolution: 0.8728
within 1 percent of limit from gate: 34
mean click spacing: 20.00 gates
variance of click spacing: 90.00 gates^2
count variance per gate, formula: 0.011250
count variance per gate, distribution: 0.011250
same for independent clicks at 5 percent: 0.047500
simulated gates: 2000000
simulated click fraction: 0.050035
standard error of that fraction: 0.000075
simulated spacing mean: 19.986 gates
simulated spacing variance: 90.43 gates^2
p recovered from simulated fraction: 0.10014
gate rate: 1000 kHz
detection efficiency: 0.20
dark-click probability per gate: 1.0e-05
mean photon number per pulse: 0.5268
click rate: 50.000 kHz
click rate without pause: 100.000 kHz
ceiling set by pause (p = 1): 90.91 kHz
mean clicks in one second: 50000
their standard deviation: 106.1
same for independent clicks: 217.9
afterpulse probability, first re-armed gate: 0.0020
trap release time: 5.0 us
click fraction, afterpulses of last click: 0.050171
relative change: +0.342 percent
upper bound, afterpulses of all clicks: 0.050192
relative change: +0.385 percent
strong test, first-gate afterpulse: 0.10
strong test, last click / simulated / bound: 0.05833 / 0.05875 / 0.05932
light up 5 percent, change: +2.310 percent
light down 5 percent, change: -2.434 percent
average of both, change: -0.0625 percent
dark clicks tenfold, change: +0.0405 percent
```
